# Langmuir rate constants from relaxation times at two pressures: verification in Python

```python
"""
Result under test: for Langmuir kinetics
    d(theta)/dt = ka*p*(1 - theta) - kd*theta
the relaxation times 2.0 s at 1e-4 Pa and 1.0 s at 3e-4 Pa imply
ka = 2500 /(Pa s), kd = 0.25 /s and equilibrium coverage 1/2 at 1e-4 Pa.
theta: fraction of occupied sites; p: pressure; ka, kd: adsorption and
desorption constants; tau: e-folding time of the deviation from equilibrium.
The physical scale is roughly that of ethylene on Si(001). Direct adsorption is
an assumption here: ethylene is reported to adsorb there largely through a
mobile precursor.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq, root

p1, p2 = 1e-4, 3e-4          # Pa
tau1, tau2 = 2.0, 1.0        # s

# Recovery of the constants from the derived formulas
ka = (1 / tau2 - 1 / tau1) / (p2 - p1)
kd = 1 / tau1 - ka * p1
theta1 = (tau1 / tau2 - 1) / (p2 / p1 - 1)
theta2 = ka * p2 * tau2
p_half = kd / ka


def integrate(pressure_of_time, start, t_end):
    def rhs(t, y):
        return ka * pressure_of_time(t) * (1 - y) - kd * y
    return solve_ivp(rhs, (0, t_end), [start], method="DOP853", rtol=1e-10,
                     atol=1e-12, dense_output=True, max_step=0.5)


def efold_time(solution, start):
    final = solution.y[0, -1]
    target = final + (start - final) / np.e
    return brentq(lambda t: solution.sol(t)[0] - target, 0, 20)


# Test 1: time integration from bare and full surfaces
curve_times = {}
for p, tau, theta in ((p1, tau1, theta1), (p2, tau2, theta2)):
    for start in (0.0, 1.0):
        sol = integrate(lambda t: p, start, 60.0)
        curve_times[(p, start)] = efold_time(sol, start)
        assert abs(curve_times[(p, start)] - tau) < 1e-5
        assert abs(sol.y[0, -1] - theta) < 1e-7


# Test 2: master equation for the number of molecules on a finite lattice
def master_equation(p, sites=20):
    matrix = np.zeros((sites + 1, sites + 1))
    for n in range(sites + 1):
        up, down = ka * p * (sites - n), kd * n
        matrix[n, n] -= up + down
        if n < sites:
            matrix[n + 1, n] += up
        if n > 0:
            matrix[n - 1, n] += down
    values, vectors = np.linalg.eig(matrix)
    order = np.argsort(-values.real)
    stationary = vectors[:, order[0]].real
    stationary = stationary / stationary.sum()
    mean = stationary @ np.arange(sites + 1) / sites
    return -values[order[1]].real, mean


master1, master2 = master_equation(p1), master_equation(p2)
assert abs(master1[0] - 1 / tau1) < 1e-6 and abs(master1[1] - theta1) < 1e-6
assert abs(master2[0] - 1 / tau2) < 1e-6 and abs(master2[1] - theta2) < 1e-6

# Test 3: both constants are positive only for 1 < tau1/tau2 < p2/p1
for ratio in (0.5, 0.9, 1.1, 2.0, 2.9, 3.1, 5.0):
    a, d = np.linalg.solve([[p1, 1], [p2, 1]], [1 / tau1, ratio / tau1])
    assert (a > 0 and d > 0) == (1 < ratio < p2 / p1)

# Test 4: error propagation against random sampling
eps = 0.05
sig_theta = np.sqrt(2) * eps * (tau1 / tau2) / (p2 / p1 - 1)
sig_ka = eps * np.hypot(1 / tau1, 1 / tau2) / (p2 - p1)
sig_kd = eps * np.hypot(p2 / tau1, p1 / tau2) / (p2 - p1)
rng = np.random.default_rng(7)
t1 = tau1 * (1 + eps * rng.standard_normal(200000))
t2 = tau2 * (1 + eps * rng.standard_normal(200000))
ka_s = (1 / t2 - 1 / t1) / (p2 - p1)
kd_s = 1 / t1 - ka_s * p1
theta_s = ka_s * p1 / (ka_s * p1 + kd_s)
for sample, sigma in ((theta_s, sig_theta), (ka_s, sig_ka), (kd_s, sig_kd)):
    # linear propagation leaves out terms of relative order eps squared
    assert abs(sample.std() / sigma - 1) < 0.03

# Physical scale: sticking probability and desorption energy
kB, eV = const.k, const.e
T_gas, T_surf = 300.0, 600.0
molar_mass = 28.05                       # g/mol, ethylene
mass = molar_mass * 1e-3 / const.N_A
lattice = 0.543e-9                       # m, silicon
site_density = 1 / lattice**2            # one site per surface dimer
flux_per_pa = 1 / np.sqrt(2 * np.pi * mass * kB * T_gas)
v0 = np.sqrt(kB * T_gas / mass)
integral = quad(lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
assert abs(v0 * integral / (kB * T_gas) / flux_per_pa - 1) < 1e-8
sticking = ka * site_density / flux_per_pa
assert 0 < sticking < 1
prefactor = 1e13
E_des = kB * T_surf * np.log(prefactor / kd) / eV


# Neglected effects that alter the rate law: find the constants that
# reproduce the same two small-step relaxation times. For these times the
# first-order effect of a weak repulsion on the coverage at p1 cancels, so the
# small shift found for it does not carry over to other data or to stronger
# repulsion
def local_relaxation(net, x, d):
    theta = brentq(lambda t: net(t, x, d), 1e-10, 1 - 1e-10, xtol=1e-14)
    h = 1e-5
    rate = -(net(theta + h, x, d) - net(theta - h, x, d)) / (2 * h)
    return rate, theta


def infer(net):
    def mismatch(logs):
        x, d = np.exp(logs)
        return [local_relaxation(net, x, d)[0] * tau1 - 1,
                local_relaxation(net, x * p2 / p1, d)[0] * tau2 - 1]
    fit = root(mismatch, np.log([0.2, 0.27]), tol=1e-10)
    assert np.max(np.abs(mismatch(fit.x))) < 1e-7
    x, d = np.exp(fit.x)
    return x / p1, d, local_relaxation(net, x, d)[1]


def precursor_law(K):
    return lambda t, x, d: (x * (1 - t) - d * t) / (1 - (1 - K) * t)


def repulsion_law(w):
    return lambda t, x, d: x * (1 - t) - d * t * np.exp(w * eV * t / (kB * T_surf))


plain = infer(precursor_law(1.0))
assert np.allclose(plain, (ka, kd, theta1), rtol=1e-5)
mild, strong = infer(precursor_law(0.5)), infer(precursor_law(0.2))
w_rep = 0.02
repelled = infer(repulsion_law(w_rep))


# Test 5: reduced precursor law against full two-variable kinetics
def full_precursor_rate(x, d, K, fast=1e6):
    leave, capture, back = K * fast, (1 - K) * fast, d / K
    supply = x / (1 - K)                 # capture from supply gives x
    theta = x / (x + d)
    n = supply / leave
    jac = np.array([[-leave - capture * (1 - theta), back + capture * n],
                    [capture * (1 - theta), -capture * n - back]])
    return np.min(np.abs(np.linalg.eigvals(jac)))


for K, fit in ((0.5, mild), (0.2, strong)):
    for p, tau in ((p1, tau1), (p2, tau2)):
        assert abs(full_precursor_rate(fit[0] * p, fit[1], K) * tau - 1) < 1e-4

p3 = 1e-3
rate3_plain = ka * p3 + kd
rate3_strong = local_relaxation(precursor_law(0.2), strong[0] * p3, strong[1])[0]
assert rate3_strong > 1.1 * rate3_plain

# Second run hotter by 1 K, so that kd differs between the runs
dT = 1.0
hot = np.exp(E_des * eV / kB * (1 / T_surf - 1 / (T_surf + dT)))
a_hot, d_hot = np.linalg.solve([[p1, 1], [p2, hot]], [1 / tau1, 1 / tau2])
theta_hot = a_hot * p1 / (a_hot * p1 + d_hot)

# Finite pumping response and pressure loss by uptake
volume, pump_speed, area = 0.03, 0.3, 1e-4      # m3, m3/s, m2
t_pump = volume / pump_speed
slow = integrate(lambda t: p2 * (1 - np.exp(-t / t_pump)), 0.0, 40.0)
t63 = efold_time(slow, 0.0)
gap = [slow.y[0, -1] - slow.sol(t)[0] for t in (3.0, 5.0)]
tail = 2.0 / np.log(gap[0] / gap[1])
assert t63 > tau2 + 0.5 * t_pump and abs(tail - tau2) < 1e-3
uptake_loss = ka * site_density * area * kB * T_gas / pump_speed

# Irreversible decomposition of a small share of the departing molecules
share = 0.02
k_dec = kd * share / (1 - share)
dec = solve_ivp(lambda t, y: [ka * p1 * (1 - y[0] - y[1]) - (kd + k_dec) * y[0],
                              k_dec * y[0]], (0, 10), [0, 0], rtol=1e-9, atol=1e-12)
blocked = dec.y[1, -1]

torr = const.torr
print(f"Pressures p1, p2: {p1:.1e}, {p2:.1e} Pa")
print(f"Pressures p1, p2 converted: {p1/torr:.2e}, {p2/torr:.2e} Torr")
print(f"Relaxation times tau1, tau2: {tau1:.1f}, {tau2:.1f} s")
print(f"Relaxation rates 1/tau1, 1/tau2: {1/tau1:.2f}, {1/tau2:.2f} 1/s")
print(f"Adsorption constant ka: {ka:.1f} 1/(Pa s)")
print(f"Adsorption constant ka converted: {ka*torr:.3e} 1/(Torr s)")
print(f"Desorption constant kd: {kd:.4f} 1/s")
print(f"Adsorption rates ka*p1, ka*p2: {ka*p1:.3f}, {ka*p2:.3f} 1/s")
print(f"Equilibrium coverages at p1, p2: {theta1:.4f}, {theta2:.4f}")
print(f"Half-coverage pressure kd/ka: {p_half:.2e} Pa")
print(f"Integrated e-folding time at p1, from bare: {curve_times[(p1, 0.0)]:.5f} s")
print(f"Integrated e-folding time at p1, from full: {curve_times[(p1, 1.0)]:.5f} s")
print(f"Integrated e-folding time at p2, from bare: {curve_times[(p2, 0.0)]:.5f} s")
print(f"Master equation, 20 sites, p1: rate {master1[0]:.5f} 1/s, coverage {master1[1]:.5f}")
print(f"Master equation, 20 sites, p2: rate {master2[0]:.5f} 1/s, coverage {master2[1]:.5f}")
print(f"Assumed relative error of each time: {100*eps:.0f} %")
print(f"Resulting standard error of coverage at p1: {sig_theta:.3f}")
print(f"Resulting standard error of ka: {sig_ka:.0f} 1/(Pa s)")
print(f"Resulting standard error of kd: {sig_kd:.3f} 1/s")
print(f"Gas and surface temperatures: {T_gas:.0f}, {T_surf:.0f} K")
print(f"Molar mass: {molar_mass:.2f} g/mol; lattice constant: {lattice*1e9:.3f} nm")
print(f"Site density: {site_density:.3e} 1/m2")
print(f"Impinging flux per pascal: {flux_per_pa:.3e} 1/(m2 s Pa)")
print(f"Initial sticking probability: {sticking:.3f}")
print(f"Assumed desorption prefactor: {prefactor:.0e} 1/s")
print(f"Desorption energy: {E_des:.3f} eV")
print(f"Precursor K=0.5: ka {mild[0]:.0f} 1/(Pa s), kd {mild[1]:.3f} 1/s, coverage {mild[2]:.3f}")
print(f"Precursor K=0.2: ka {strong[0]:.0f} 1/(Pa s), kd {strong[1]:.3f} 1/s, coverage {strong[2]:.3f}")
print(f"Third pressure: {p3:.1e} Pa")
print(f"Rate there, Langmuir: {rate3_plain:.3f} 1/s")
print(f"Rate there, precursor K=0.2: {rate3_strong:.3f} 1/s")
print(f"Repulsion at full coverage: {w_rep:.2f} eV; inferred coverage at p1: {repelled[2]:.3f}")
print(f"Change of kd for {dT:.0f} K: {100*(hot-1):.1f} %")
print(f"Coverage at p1 if second run is {dT:.0f} K hotter: {theta_hot:.3f}")
print(f"Chamber volume {volume*1e3:.0f} L, pumping speed {pump_speed*1e3:.0f} L/s, sample {area*1e4:.0f} cm2")
print(f"Pumping response time: {t_pump:.2f} s")
print(f"Apparent 63 % time at p2 with this response: {t63:.3f} s")
print(f"Time constant of the late tail at p2: {tail:.4f} s")
print(f"Largest relative pressure loss by uptake: {100*uptake_loss:.2f} %")
print(f"Assumed decomposing share of departures: {100*share:.0f} %")
print(f"Sites blocked after 10 s at p1, from bare: {100*blocked:.2f} %")
print("ALL CHECKS PASSED")
```

Printed output:

```
Pressures p1, p2: 1.0e-04, 3.0e-04 Pa
Pressures p1, p2 converted: 7.50e-07, 2.25e-06 Torr
Relaxation times tau1, tau2: 2.0, 1.0 s
Relaxation rates 1/tau1, 1/tau2: 0.50, 1.00 1/s
Adsorption constant ka: 2500.0 1/(Pa s)
Adsorption constant ka converted: 3.333e+05 1/(Torr s)
Desorption constant kd: 0.2500 1/s
Adsorption rates ka*p1, ka*p2: 0.250, 0.750 1/s
Equilibrium coverages at p1, p2: 0.5000, 0.7500
Half-coverage pressure kd/ka: 1.00e-04 Pa
Integrated e-folding time at p1, from bare: 2.00000 s
Integrated e-folding time at p1, from full: 2.00000 s
Integrated e-folding time at p2, from bare: 1.00000 s
Master equation, 20 sites, p1: rate 0.50000 1/s, coverage 0.50000
Master equation, 20 sites, p2: rate 1.00000 1/s, coverage 0.75000
Assumed relative error of each time: 5 %
Resulting standard error of coverage at p1: 0.071
Resulting standard error of ka: 280 1/(Pa s)
Resulting standard error of kd: 0.045 1/s
Gas and surface temperatures: 300, 600 K
Molar mass: 28.05 g/mol; lattice constant: 0.543 nm
Site density: 3.392e+18 1/m2
Impinging flux per pascal: 2.872e+22 1/(m2 s Pa)
Initial sticking probability: 0.295
Assumed desorption prefactor: 1e+13 1/s
Desorption energy: 1.619 eV
Precursor K=0.5: ka 1408 1/(Pa s), kd 0.274 1/s, coverage 0.339
Precursor K=0.2: ka 1000 1/(Pa s), kd 0.300 1/s, coverage 0.250
Third pressure: 1.0e-03 Pa
Rate there, Langmuir: 2.750 1/s
Rate there, precursor K=0.2: 3.380 1/s
Repulsion at full coverage: 0.02 eV; inferred coverage at p1: 0.495
Change of kd for 1 K: 5.3 %
Coverage at p1 if second run is 1 K hotter: 0.486
Chamber volume 30 L, pumping speed 300 L/s, sample 1 cm2
Pumping response time: 0.10 s
Apparent 63 % time at p2 with this response: 1.101 s
Time constant of the late tail at p2: 1.0000 s
Largest relative pressure loss by uptake: 1.17 %
Assumed decomposing share of departures: 2 %
Sites blocked after 10 s at p1, from bare: 2.01 %
ALL CHECKS PASSED
```
